\section{Hartmann braking of field-aligned melt vortices}

\subsection*{Model and braking time}

A small silicon crucible in a transverse field $B=$ 0.1~T is modelled by melt between two parallel, insulating, no-slip walls at $z=\pm a/2$, with $\mathbf B=B\,\mathbf e_z$ horizontal and $a=$ 10~cm. The melt has assumed density $\rho=$ 2500~kg\,m$^{-3}$, conductivity $\sigma=$ 12000~S\,cm$^{-1}$ and kinematic viscosity $\nu=$ 0.3~mm$^2$\,s$^{-1}$. All times below are therefore those of the model.

A vortex with its axis along $\mathbf B$ has the velocity $u(r,z,t)\,\mathbf e_\theta$. The premises are an axisymmetric, purely azimuthal flow without driving, an applied field unaltered by the flow, an electric potential $\phi(r,t)$ uniform along $\mathbf B$, and no viscous stress between neighbouring radii.

Ohm's law gives $j_r=\sigma(-\partial_r\phi+uB)$. No current crosses the walls, so charge conservation in a cylinder of radius $r$ requires $\int j_r\,dz=0$. With $\bar u$ the mean of $u$ over $z$, this fixes $\partial_r\phi=B\bar u$ and $j_r=\sigma B(u-\bar u)$. The azimuthal Lorentz force density is $-j_rB$, hence
\begin{equation}
\rho\,\frac{\partial u}{\partial t}=\rho\nu\,\frac{\partial^2u}{\partial z^2}-\sigma B^2(u-\bar u).
\label{eq:motion}
\end{equation}
The Lorentz force has zero mean along $\mathbf B$. Wall friction alone changes $\bar u$.

Define
\begin{equation}
\delta=\frac1B\sqrt{\frac{\rho\nu}{\sigma}},\qquad
\mathrm{Ha}=\frac a\delta=Ba\sqrt{\frac{\sigma}{\rho\nu}} .
\end{equation}
For $\mathrm{Ha}\gg1$ the core velocity $U$ equals $\bar u$ to leading order. In a quasi-steady wall layer, at distance $s$ from the wall, Eq.~(\ref{eq:motion}) becomes $\delta^2u''=u-U$, with the solution $u=U(1-e^{-s/\delta})$. Each wall exerts the stress $\rho\nu U/\delta$ on the melt, whose mass per wall area is $\rho a$. Thus $\rho a\,dU/dt=-2\rho\nu U/\delta$, and $U$ decays as $e^{-t/\tau}$ with
\begin{equation}
\boxed{\tau=\frac{a\delta}{2\nu}=\frac{a}{2B}\sqrt{\frac{\rho}{\sigma\nu}}=\frac{a^2}{2\nu\,\mathrm{Ha}}}
\label{eq:tau}
\end{equation}
The Joule time $\tau_J=\rho/(\sigma B^2)$ satisfies $\tau_J/\tau=2/\mathrm{Ha}$, which is consistent with a quasi-steady layer. A disturbance $\sin(2\pi nz/a)$, with $n$ a positive integer, has $\bar u=0$ and decays at the rate $1/\tau_J+4\pi^2n^2\nu/a^2$.

\subsection*{Question}

How does the braking time respond to each of the following changes, made separately?
\begin{enumerate}
\item The field is doubled to 0.200~T.
\item The wall distance is halved to 5~cm.
\item The viscosity $\nu$ is reduced to a quarter, at fixed $\rho$ and $\sigma$.
\item The field is turned vertical. The vortices then stand between an insulating no-slip bottom and a flat, stress-free, insulating surface, in melt of depth $h=$ 5~cm.
\end{enumerate}

\subsection*{Prediction by reasoning}

\textbf{Doubled field.} The layers become half as thick. At the same $U$ the wall stress doubles while the mass stays the same, so $\tau$ halves. The Joule time falls to a quarter, so it would predict the wrong size of the response.

\textbf{Halved wall distance.} The thickness $\delta$ does not contain $a$, so the wall stress is unchanged. It brakes half the mass, and $\tau$ halves. The factor $a^2$ in the last form of Eq.~(\ref{eq:tau}) does not imply a quarter, because $\mathrm{Ha}$ halves too.

\textbf{Reduced viscosity.} The layers become half as thick, which doubles the velocity gradient. The stress is this gradient times a quarter of the former viscosity, so it halves, and $\tau$ doubles.

\textbf{Vertical field.} One layer brakes the mass $\rho h$ per area, which gives $\tau=h\delta/\nu$. Since $h=a/2$, half the friction acts on half the mass, and $\tau$ does not change.

\subsection*{Calculation}

The predictions can be checked without the thin-layer approximation. Insert
\begin{equation}
u\propto e^{-t/\tau_m}\left[1-\frac{\cosh(2\kappa z/a)}{\cosh\kappa}\right],\qquad \kappa=\frac{\mathrm{Ha}\,y}{2},
\end{equation}
into Eq.~(\ref{eq:motion}). The bracket has the mean $1-\tanh\kappa/\kappa$. Equating the constant terms and the terms in $\cosh(2\kappa z/a)$ gives
\begin{equation}
y^2=1-\frac{2\tanh(\mathrm{Ha}\,y/2)}{\mathrm{Ha}\,y},\qquad
\tau_m=\frac{a^2}{\nu\,\mathrm{Ha}^2(1-y^2)} .
\label{eq:mode}
\end{equation}
On the root that tends to $y=1$ for $\mathrm{Ha}\to\infty$, $\tau_m/\tau=y/\tanh\kappa$ tends to 1, which recovers Eq.~(\ref{eq:tau}).

In the vertical field, place the free surface at $z=0$ and the bottom at $z=-h$. The mode is even in $z$, so it has zero stress at the surface, and its mean over the half-width equals that over the full width. Equation~(\ref{eq:mode}) therefore applies with $a=2h$, also in $\mathrm{Ha}$.

\begin{center}
\begin{tabular}{lcccc}
\hline
Case & $\mathrm{Ha}$ & $\tau_J$ (s) & $\tau$ (s) & $\tau_m$ (s)\\
\hline
Initial state & 400 & 0.208 & 41.7 & 41.6\\
Field doubled & 800 & 0.0521 & 20.8 & 20.8\\
Wall distance halved & 200 & 0.208 & 20.8 & 20.7\\
Viscosity quartered & 800 & 0.208 & 83.3 & 83.2\\
Field vertical & 400 & 0.208 & 41.7 & 41.6\\
\hline
\end{tabular}
\end{center}

The ratios of the changed $\tau_m$ to its initial value are, in the order of the question, 0.5006, 0.4987, 2.003 and 1.000. They confirm the sign and size of each predicted response: the first two changes shorten the braking, the third prolongs it, and the fourth leaves it unchanged. In every row $\tau$ and $\tau_m$ agree within one percent.